Fitting Twelve InP Periods to Thirteen Si Periods at an Interface

**The question**

A film of InP lies on a thick Si substrate with a (001) surface. To calculate how the bands of the two crystals line up by a method with periodic boundary conditions, one needs a cell that repeats along the interface, although the two crystals have different periods. The cubic lattice constants near room temperature are taken as

a_I = 5.869 Å for InP, a_S = 5.431 Å for Si.

Lengths are in ångström and energies in eV or meV. The substrate is treated as rigid, so the InP takes up all the strain. A positive strain is a stretch.

For parts (e) and (f), use these rough typical values: elastic constants of InP C11 = 100 GPa and C12 = 56 GPa; gap deformation potential a_g = −6 eV; axial deformation potential b = −2 eV; mean thermal expansion coefficients α_I = 5.0 × 10⁻⁶ K⁻¹ for InP and α_S = 3.5 × 10⁻⁶ K⁻¹ for Si.

**(a) Show that 12 periods of InP and 13 periods of Si differ in length by only about 0.25 percent. Does the answer depend on which length one divides by? How many of its digits are meaningful?**

The two lengths, measured along the same cube edge, are

L_I = 12 a_I = 12 × 5.869 Å = 70.428 Å

L_S = 13 a_S = 13 × 5.431 Å = 70.603 Å.

The Si length is greater by L_S − L_I = 0.175 Å. With Si rigid, the InP must be stretched from L_I to L_S. Strain is the change in length divided by the original length, so

s = (L_S − L_I)/L_I = 13 a_S/(12 a_I) − 1 = 0.175/70.428 = 0.248 %.

Dividing by the Si length also gives 0.248 %, and so does dividing by the mean length. The three choices differ by a fraction of order s of the result itself. This is at most about 0.0006 % in absolute terms, less than one unit of the last digit quoted. The mismatch is therefore about 0.25 percent by any of these definitions.

The lattice constants are given to 0.001 Å, so each may be wrong by δ = 0.0005 Å from rounding alone. To see what this does to s, take the logarithm of 1 + s:

ln(1 + s) = ln(13/12) + ln a_S − ln a_I.

A small change of the lattice constants then gives

ds/(1 + s) = da_S/a_S − da_I/a_I.

The worst case has the two errors in opposite directions, so that their effects add:

|ds| ≤ (1 + s) δ (1/a_S + 1/a_I) ≈ 0.018 %, to first order in δ.

This is an absolute change of s, in the same percent units as s. The rounded data thus allow s to lie between 0.231 % and 0.266 %. The second decimal is already uncertain by about two units, and "about 0.25 percent" is as much as the data support.

**(b) What strain would the InP have if each of its periods were matched to one Si period? Explain how the 12:13 cell removes most of it.**

In one-to-one matching, a_I is forced to become a_S. The strain is

e_c = a_S/a_I − 1 = 5.431/5.869 − 1 = −7.463 %.

The sign is negative because InP has the larger lattice constant and must be compressed. Since a_S/a_I = 1 + e_c, the result of part (a) can be written as

1 + s = (13/12)(a_S/a_I) = (13/12)(1 + e_c).

The factor 13/12 is the effect of one additional Si period: it makes the available length 8.33 % greater than that of 12 Si periods. The compression by 7.463 % nearly undoes this increase. The two percentages do not simply add, because they multiply different lengths:

(13/12)(1 − 0.07463) = 1.0025.

A small stretch is left over, opposite in sign to the one-to-one strain.

The price is that the rows no longer correspond one to one. Thirteen Si periods face twelve InP periods, so one Si period per cell has no partner. Such a missing partner is the geometrical content of a misfit dislocation. The 12:13 cell therefore describes a film whose misfit has been taken up mainly at the interface. It does not describe a very thin film that still follows the substrate period by period.

**(c) Why are 12 and 13 the right numbers? Show that no cell with fewer than 25 InP periods has a smaller mismatch, and find what the next better cell costs.**

Consider first two unstrained rows, side by side. A length x contains x/a_S periods of Si and x/a_I periods of InP. The Si row is ahead by one whole period at the length D for which

D/a_S − D/a_I = 1.

Putting the left side over a common denominator gives D(a_I − a_S)/(a_I a_S) = 1, and hence

D = a_I a_S/(a_I − a_S) = 72.77 Å = 12.40 a_I.

This is the natural beat length of the two lattices. A periodic cell needs a whole number of InP periods, and 12 is the whole number nearest to 12.40. This makes the choice plausible, but a proof must also consider cells that contain more than one extra Si period.

Let a cell hold n periods of InP and n + k periods of Si, and write r = a_I/a_S = 1.08065. Its strain is

s(n, k) = (n + k)a_S/(n a_I) − 1 = (1 + k/n)/r − 1 = [k/n − (r − 1)]/r.

The factor 1/r is common to all cells. The best cell is therefore the one whose fraction k/n lies closest to r − 1 = 0.08065. For n = 12 and k = 1 the fraction is 0.08333, which is too large by 0.0027. Now take every n below 25:

- If k is zero or negative, k/n is at most zero and misses by at least 0.08.
- If k = 1 and n ≤ 12, then 1/n is at least 1/12. Of these fractions, 1/12 is the closest.
- If k = 1 and n ≥ 13, then 1/n is at most 1/13 = 0.0769. This misses by at least 0.0037, which is more than 0.0027.
- If k = 2, then 2/n is at least 2/24 = 1/12. Equality at n = 24 is the same cell taken twice.
- If k ≥ 3, then k/n is at least 3/24 = 0.125, which is much too large.

Among cells in which the axes of the two crystals stay parallel, none with n < 25 improves on 12:13. At n = 25 and k = 2 the fraction is 0.08, and there is an improvement. The strains of the neighbouring cells are

11:12, s = 0.950 %

12:13, s = 0.248 %

13:14, s = −0.345 %

25:27, s = −0.060 %.

The sign changes between 12:13 and 13:14 because the beat length, 12.40 InP periods, lies between 12 and 13. The 25:27 cell joins one cell of each kind, so that the excess length of one, 0.175 Å, cancels about two thirds of the shortfall of the other, 0.263 Å.

With parallel axes the improvement is expensive. For a square cell, the number of atoms in a layer grows as the square of the edge. Going from 12:13 to 25:27 raises the number of sites in one InP layer plus one Si layer from 12² + 13² = 313 to 25² + 27² = 1354, if the smallest square surface unit of part (d) is used. This is a factor of 4.3. If the computing time grows as the cube of the number of atoms, the larger cell takes about 80 times as long at the same number of layers.

If the film may be twisted slightly as a rigid whole, cheaper cells exist. In units of the square surface nets of part (d), take the edge (12, 2) in InP and (13, 2) in Si. The layers then hold 148 + 173 = 321 sites, the strain is √(173/148)/r − 1 = 0.048 %, and the twist is arctan(2/12) − arctan(2/13) = 0.72°. Such a cell describes a slightly different interface, since the two lattices are no longer aligned.

**(d) Show that the cell can be made smaller by turning its edges to [110]. Does a small mismatch mean that the atoms face each other across the interface?**

In one (001) layer of a face-centred cubic lattice there are sites at the corners of each square of side a and one at its centre. The shortest distance between sites runs from a corner to the centre, along [110]:

p = √[(a/2)² + (a/2)²] = a/√2.

The perpendicular direction has the same period. The layer is thus a square net of side p with one site per area p² = a²/2. This agrees with two sites per area a². The periods are

p_I = 4.150 Å for InP, p_S = 3.840 Å for Si.

Both lattice constants are divided by the same √2, so the ratio 13 p_S/(12 p_I) is the same as before and s does not change. The cell edge falls from 70.603 Å to

13 p_S = 49.92 Å = 4.992 nm,

and the area is halved. One atomic layer of the cell holds 12² = 144 sites on the InP side and 13² = 169 on the Si side.

To examine the registry, follow one row of the strained InP along [110]. Its 12 periods fill the length 13 p_S, so if site 0 lies directly above a Si site, site j is at

x_j = 13 j p_S/12 = j p_S + j p_S/12.

The first term is a whole number of Si periods. The second term is the displacement from a Si site. It grows by p_S/12 = 0.32 Å from each site to the next. At j = 6 it reaches

p_S/2 = 1.92 Å,

which is the greatest distance possible from the nearest site of the row. Beyond j = 6 the next Si site is closer, and the distance falls again.

Sliding the whole film does not remove this spread. The twelve displacements are spaced evenly by p_S/12 over a full Si period. Whatever the slide, some site lies within half a spacing, 0.16 Å, of any chosen position in the Si period. The best position for bonding need not be directly above a Si site: in a perfect Si crystal, the atoms of the next layer sit above the midpoints between neighbouring sites along one of the two edge directions. But whichever position is best, some site of the row lies about half a period away from it.

The answer is therefore no. The value of s says how well the cell closes on itself. It says nothing about the strength of the bonds inside the cell. In a real calculation the atoms near the interface must be allowed to relax, and they will move away from these ideal positions.

**(e) Find the elastic energy that the residual strain costs per InP formula unit, and compare it with one-to-one matching. Estimate the change of the InP gap.**

The square cell stretches the film equally along both in-plane directions. An equal stretch in a plane is the same for any choice of axes in that plane, so the cube axes may be used even when the cell edges lie along [110]. Then e_xx = e_yy = s and there is no shear. The surface of the film is free, so the normal strain e_zz = e takes the value of lowest energy. The elastic energy per volume of a cubic crystal, to second order in the strain, is

u = ½C11(e_xx² + e_yy² + e_zz²) + C12(e_xx e_yy + e_yy e_zz + e_zz e_xx).

Inserting the strains gives

u = C11 s² + ½C11 e² + C12 s² + 2C12 s e.

The derivative with respect to e must vanish:

C11 e + 2C12 s = 0, so e = −2(C12/C11)s = −1.12 × 0.2485 % = −0.278 %.

The film becomes thinner as it is stretched in the plane. With this e, the two terms that contain it become

½C11 e² = 2(C12²/C11)s² and 2C12 s e = −4(C12²/C11)s².

Their sum is −2(C12²/C11)s², and therefore

u = M s², with M = C11 + C12 − 2C12²/C11 = 100 + 56 − 62.7 = 93.3 GPa.

The cubic cell of InP holds four formula units, so each occupies a_I³/4 = 50.54 Å³. Since 1 GPa Å³ = 10⁻²¹ J, the energy per formula unit is

93.3 × (0.002485)² × 50.54 × 10⁻²¹ J = 2.9 × 10⁻²³ J ≈ 0.18 meV.

The same formula with e_c in place of s gives about 164 meV. The ratio is (7.463/0.2485)² ≈ 900. The larger energy is a rough guide, because a strain of 7 % is outside the range where a quadratic energy can be trusted.

This comparison concerns the interior of the film. Its energy per interface area is u times the film thickness. The 12:13 interface has in addition the energy of its badly placed bonds, which does not grow with thickness once the film is thick. If this extra energy is positive, one-to-one matching can be favoured for a very thin film, while a thick film favours the 12:13 arrangement. The thickness at which they cross cannot be found from s alone.

For the gap, the change has two parts. The first comes from the change of volume. To first order in the strain,

ΔV/V = 2s + e = 2s(1 − C12/C11) = 2 × 0.2485 % × 0.44 = 0.219 %.

The deformation potential a_g is the change of the gap per relative change of volume, which gives

a_g ΔV/V = −6 eV × 0.00219 = −13.1 meV.

The second part comes from the change of shape, which splits the top of the valence band. When coupling to the split-off band is neglected, b is defined so that the two upper edges move by +|b| |s − e| and −|b| |s − e| about their mean. Here s − e = 0.2485 % + 0.278 % = 0.527 %, and the upper edge rises by

2 eV × 0.00527 = 10.5 meV.

A higher valence edge means a smaller gap. The total change is

ΔE_g = −13.1 meV − 10.5 meV ≈ −24 meV = −0.024 eV.

Under a stretch, the edge that rises is the light-hole edge, and it does couple to the split-off band. With the InP spin-orbit splitting of about 0.11 eV the rise becomes about 12 meV and the total about −26 meV. In a calculation without spin-orbit coupling, the p orbital normal to the film rises by 2|b| |s − e| = 21 meV and the total is about −34 meV.

The elastic energy is tiny, yet the gap moves by an amount that can matter in a band lineup. The reason is that the energy is quadratic in s, while the gap shift is linear. A lineup meant for unstrained InP should be corrected for this shift. The gap alone does not say how the correction is divided between the two bands: that also requires the shift of their mean position.

**(f) How does the mismatch change on heating by 600 K, and how does it change if the calculated ratio a_I/a_S is 0.5 percent too large? Set the model beside a real film.**

On heating by ΔT, each lattice constant is multiplied by 1 + αΔT. The mismatch of the same cell becomes

1 + s_hot = (1 + s)(1 + α_S ΔT)/(1 + α_I ΔT).

All corrections are small, so their products may be dropped:

s_hot ≈ s − (α_I − α_S)ΔT = 0.2485 % − 1.5 × 10⁻⁶ × 600 = 0.2485 % − 0.09 % ≈ 0.16 %.

InP expands more than Si, and this closes part of the gap that was left at room temperature. The change is more than a third of s itself, so the temperature must be named if s is to be quoted to two digits.

A calculation of electronic structure has its own equilibrium lattice constants. A common relative error in both leaves s unchanged, since s contains their ratio. If the ratio is too large by a fraction η, then

1 + s′ = (1 + s)/(1 + η).

The mismatch vanishes at η = s, that is, for an error of only 0.25 percent in the ratio. With η = 0.5 % it becomes s′ = −0.250 %: the size is almost the same, but the InP is now compressed. The volume part of the gap shift changes sign with it, while the upper valence edge still rises, so the total shift is only about +3 meV. At this ratio 12:13 is also no longer the best parallel cell below 25 periods: 23:25 has a strain of 0.083 %. The cell should therefore be checked with the lattice constants of the method that will be used, and not only with measured ones.

The material parameters above are rough values for InP and Si, and a rise of 600 K leads from room temperature to roughly the temperatures used for growing such films. One assumption that a real film breaks is the exact 12:13 repeat. A relaxed film is free to space its extra Si periods by the beat length, on average 72.77 Å along the cube edge for the room-temperature lattice constants instead of 70.603 Å, and then has no residual strain from closing a cell. Real misfit lines run along the ⟨110⟩ directions, where this corresponds to a spacing of about 51 Å for pure edge dislocations and half of that for 60° dislocations. Suppose now that it relaxes fully at the growth temperature, where the greater expansion of InP makes the beat length slightly shorter, and that its dislocations do not move on cooling. The InP would shrink more than the Si but is held by it, which leaves a stretch of about (α_I − α_S)ΔT = 0.09 %. In this estimate the strain is about a third of the model's 0.25 %, and the gap shift falls in proportion from 24 meV to about 9 meV. Both figures rest on a small difference of two rough coefficients, and plausible values of the coefficients span about 0.05 to 0.10 % and 5 to 10 meV. Incomplete relaxation would change them further. Real InP on Si also tends to start as islands and to carry threading dislocations and antiphase domains, none of which the flat model contains. Surface steps, mixing of atoms across the interface and the charge of the polar InP layers are also left out; they can alter the lineup without altering s.
